# Raman-averaged heating of a circular membrane by one Gaussian beam: verification in Python

```python
"""
Result under test: a circular membrane (radius R, thickness t, conductivity k,
edge at T0) absorbs power P from a Gaussian beam of 1/e intensity radius r0.
The rise averaged with the same Gaussian is, for R >> r0,
    mean rise = P/(2 pi k t) * [ln(R/r0) + (gamma - ln 2)/2],
gamma being Euler's constant.  The square bracket is called "bracket" below.
Scaled rises are in units of P/(2 pi k t), scaled lengths in units of r0.
The independent road is a finite-volume solution of the heat equation.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import exp1, k0, k1

GAMMA = np.euler_gamma


def graded_edges(radius, cells=4000, grading=5.0):
    """Cell edges from 0 to radius, finest at the centre."""
    s = np.linspace(0.0, 1.0, cells + 1)
    edges = radius * np.sinh(grading * s) / np.sinh(grading)
    edges[-1] = radius
    return edges


def beam_share(edges, spot=1.0):
    """Share of a Gaussian beam that falls in each ring."""
    return np.diff(-np.exp(-(edges / spot) ** 2))


def solve_heat(edges, sink=0.0, softening=0.0):
    """Scaled rise; sink = face loss/(k t); k falls as 1/(1+softening*rise)."""
    centres = 0.5 * (edges[1:] + edges[:-1])
    source = beam_share(edges)
    ring = 0.5 * np.diff(edges ** 2)
    gaps = np.append(np.diff(centres), edges[-1] - centres[-1])
    rise = np.zeros(len(centres))
    for _ in range(40 if softening else 1):
        face_rise = np.append(0.5 * (rise[1:] + rise[:-1]), 0.0)
        link = edges[1:] / gaps / (1.0 + softening * face_rise)
        bands = np.zeros((3, len(centres)))
        bands[0, 1:] = -link[:-1]
        bands[1] = link + np.append(0.0, link[:-1]) + sink * ring
        bands[2, :-1] = -link[:-1]
        rise = solve_banded((1, 1), bands, source)
    return centres, rise


def average(rise, edges, spot=1.0):
    weight = beam_share(edges, spot)
    return np.sum(rise * weight) / np.sum(weight)


def ein(x):
    return GAMMA + np.log(x) + exp1(x)


def finite_bracket(ratio):
    x = ratio ** 2
    return (2 * ein(x) - ein(2 * x)) / (2 * (1 - np.exp(-x)))


def limit_bracket(ratio):
    return np.log(ratio) + 0.5 * (GAMMA - np.log(2.0))


# The function Ein against its defining integral
for x in (0.5, 4.0, 20.0):
    direct = quad(lambda y: -np.expm1(-y) / y if y else 1.0, 0, x)[0]
    assert abs(direct - ein(x)) < 1e-8

# Example inputs in SI units
R, r0, t = 10e-6, 0.5e-6, 100e-9
k, P, T0 = 50.0, 0.2e-3, 300.0
ratio = R / r0
scale = P / (2 * np.pi * k * t)

# Profile, centre value and averaged rise from the heat equation
edges = graded_edges(ratio)
centres, rise = solve_heat(edges)
profile = np.log(ratio / centres) - 0.5 * (exp1(centres ** 2) - exp1(ratio ** 2))
assert np.max(np.abs(profile - rise)) < 1e-4
centre_limit = np.log(ratio) + GAMMA / 2
assert abs(rise[0] - centre_limit) < 1e-4
numeric = average(rise, edges)
bracket = limit_bracket(ratio)
wrong_bracket = np.log(ratio) + GAMMA / 2 - np.log(2.0)
assert abs(numeric - bracket) < 1e-4
assert abs(numeric - wrong_bracket) > 0.3

# Finite membrane radius
finite_rows = []
for q in (1.5, 2.0, 3.0, 5.0):
    e = graded_edges(q)
    value = average(solve_heat(e)[1], e)
    assert abs(value - finite_bracket(q)) < 1e-4
    finite_rows.append((q, value, limit_bracket(q)))
assert abs(finite_rows[-1][1] - finite_rows[-1][2]) < 1e-4

# Unequal heating and probing radii
for probe in (0.5, 2.0):
    expected = np.log(ratio) + GAMMA / 2 - 0.5 * np.log(1 + probe ** 2)
    assert abs(average(rise, edges, probe) - expected) < 1e-4
# The same result written with the 1/e^2 radius
w = np.sqrt(2.0) * r0
assert abs(np.log(R / w) + GAMMA / 2 - numeric) < 1e-4

# Film continuing outside the hole on an oxide layer, with heat taken to cross
# the oxide vertically
oxide_t, oxide_k = 1e-6, 1.4
ell = np.sqrt(k * t * oxide_t / oxide_k)
support = (ell / R) * k0(R / ell) / k1(R / ell)
outer = np.linspace(ratio, ratio + 15 * ell / r0, 3000)[1:]
wide = np.concatenate([edges, outer])
wide_sink = np.where(np.arange(len(wide) - 1) < len(edges) - 1,
                     0.0, (r0 / ell) ** 2)
wide_rise = solve_heat(wide, wide_sink)[1]
assert abs(average(wide_rise, wide) - numeric - support) < 1e-3

# Loss from both faces: gas estimated from an isothermal disc in still gas.
# This uniform loss coefficient gives less than half the change in the bracket
# that gas conduction causes for the real, centrally peaked rise.
gas_k = 0.026
h_gas = 2 * 4 * gas_k / (np.pi * R)
h_rad = 2 * 4 * Stefan_Boltzmann * T0 ** 3
gas_first = -h_gas * R ** 2 / (4 * k * t)
rad_first = -h_rad * R ** 2 / (4 * k * t)
gas_full = average(solve_heat(edges, h_gas * r0 ** 2 / (k * t))[1], edges) - numeric
# The first-order law leaves out the spot core and second-order loss
assert abs(gas_first / gas_full - 1) < 0.08

# Conductivity proportional to 1/T
softening = scale / T0
kirchhoff = np.expm1(softening * profile) / softening
nonlinear = solve_heat(edges, softening=softening)[1]
assert np.max(np.abs(kirchhoff - nonlinear)) < 1e-3
k_change = average(nonlinear, edges) - numeric

# Heat entering one face of a slab and leaving evenly along its thickness
n = 400
slab = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
slab[0, 0] = slab[-1, -1] = 1.0
load = np.full(n, -1.0 / n)
load[0] += 1.0
slab_rise = np.linalg.lstsq(slab * n, load, rcond=None)[0]
assert abs(slab_rise[0] - slab_rise.mean() - 1 / 3) < 0.01
mean_flux = P / (2 * np.pi * r0 ** 2)
weight = beam_share(edges)
density = weight / (np.pi * np.diff(edges ** 2))
assert abs(np.sum(weight * density) * P / r0 ** 2 / mean_flux - 1) < 1e-3
thickness_rise = mean_flux * t / (3 * k)


def phonon_excess(path):
    """Bracket added by a gray phonon gas, without edge effects; path in units of r0."""
    def integrand(q):
        x = q * path
        if x < 0.02:
            extra = 4 * x ** 2 / 15
        else:
            a = np.arctan(x) / x
            extra = x ** 2 * a / (3 * (1 - a)) - 1
        return extra * np.exp(-q ** 2 / 2) / q
    return quad(integrand, 1e-9, 12.0, limit=200)[0]


assert abs(phonon_excess(0.05) / (4 * 0.05 ** 2 / 15) - 1) < 0.02
phonon_rows = [(L, phonon_excess(L * 1e-9 / r0)) for L in (100, 300)]

# Conductivity recovered from the numerically computed mean rise
mean_rise = scale * numeric
k_right = P * bracket / (2 * np.pi * t * mean_rise)
k_wrong = P * wrong_bracket / (2 * np.pi * t * mean_rise)
assert abs(k_right / k - 1) < 1e-4
spot_change = average(rise, edges) - limit_bracket(ratio / 1.1)


def percent(change):
    return 100 * change / bracket


print(f"membrane radius R = {R*1e6:.1f} um")
print(f"1/e intensity radius r0 = {r0*1e6:.2f} um")
print(f"1/e^2 intensity radius w = {w*1e6:.4f} um")
print(f"thickness t = {t*1e9:.0f} nm")
print(f"conductivity k = {k:.1f} W/(m K)")
print(f"absorbed power P = {P*1e3:.2f} mW")
print(f"edge temperature T0 = {T0:.0f} K")
print(f"R/r0 = {ratio:.1f} (no unit)")
print(f"ln(R/r0) = {np.log(ratio):.5f} (no unit)")
print(f"Euler's constant gamma = {GAMMA:.5f} (no unit)")
print(f"ln 2 = {np.log(2):.5f} (no unit)")
print(f"(gamma - ln 2)/2 = {(GAMMA-np.log(2))/2:.5f} (no unit)")
print(f"gamma/2 - ln 2, wrong reading = {GAMMA/2-np.log(2):.5f} (no unit)")
print(f"bracket, formula = {bracket:.5f} (no unit)")
print(f"bracket, heat equation = {numeric:.5f} (no unit)")
print(f"bracket, wrong reading = {wrong_bracket:.5f} (no unit)")
print(f"centre value ln(R/r0)+gamma/2 = {centre_limit:.5f} (no unit)")
print(f"temperature scale P/(2 pi k t) = {scale:.4f} K")
print(f"Raman-averaged rise = {scale*bracket:.3f} K")
print(f"central rise = {scale*centre_limit:.3f} K")
print(f"k recovered, right constant = {k_right:.2f} W/(m K)")
print(f"k recovered, wrong constant = {k_wrong:.2f} W/(m K)")
print(f"fall of mean rise for 10% larger r0 = {percent(spot_change):.2f} %")
for q, value, lim in finite_rows:
    print(f"R/r0 = {q:.1f}: bracket true {value:.5f}, limit {lim:.5f}")
print(f"oxide: thickness {oxide_t*1e6:.1f} um, k {oxide_k:.1f} W/(m K)")
print(f"spreading length on oxide = {ell*1e6:.3f} um")
print(f"support adds to bracket = {support:.4f} ({percent(support):+.2f} %)")
print(f"gas conductivity = {gas_k:.3f} W/(m K)")
print(f"gas loss, both faces, h = {h_gas:.0f} W/(m2 K)")
print(f"gas, uniform-loss underestimate, first-order change = {percent(gas_first):+.2f} %")
print(f"gas, uniform-loss underestimate, heat-equation change = {percent(gas_full):+.2f} %")
print(f"radiation, black faces, h = {h_rad:.2f} W/(m2 K)")
print(f"radiation, first-order change = {percent(rad_first):+.5f} %")
print(f"k proportional to 1/T, change = {percent(k_change):+.2f} %")
print(f"top-face absorption, Fourier conduction, adds at most = {thickness_rise:.3f} K")
print(f"top-face absorption, change = {percent(thickness_rise/scale):+.2f} %")
for L, extra in phonon_rows:
    print(f"phonon path {L} nm: bracket {extra:+.4f} ({percent(extra):+.2f} %)")
print("every check passed")
```

Running it gives:

```
membrane radius R = 10.0 um
1/e intensity radius r0 = 0.50 um
1/e^2 intensity radius w = 0.7071 um
thickness t = 100 nm
conductivity k = 50.0 W/(m K)
absorbed power P = 0.20 mW
edge temperature T0 = 300 K
R/r0 = 20.0 (no unit)
ln(R/r0) = 2.99573 (no unit)
Euler's constant gamma = 0.57722 (no unit)
ln 2 = 0.69315 (no unit)
(gamma - ln 2)/2 = -0.05797 (no unit)
gamma/2 - ln 2, wrong reading = -0.40454 (no unit)
bracket, formula = 2.93777 (no unit)
bracket, heat equation = 2.93777 (no unit)
bracket, wrong reading = 2.59119 (no unit)
centre value ln(R/r0)+gamma/2 = 3.28434 (no unit)
temperature scale P/(2 pi k t) = 6.3662 K
Raman-averaged rise = 18.702 K
central rise = 20.909 K
k recovered, right constant = 50.00 W/(m K)
k recovered, wrong constant = 44.10 W/(m K)
fall of mean rise for 10% larger r0 = 3.24 %
R/r0 = 1.5: bracket true 0.42614, limit 0.34750
R/r0 = 2.0: bracket true 0.65086, limit 0.63518
R/r0 = 3.0: bracket true 1.04079, limit 1.04065
R/r0 = 5.0: bracket true 1.55147, limit 1.55147
oxide: thickness 1.0 um, k 1.4 W/(m K)
spreading length on oxide = 1.890 um
support adds to bracket = 0.1733 (+5.90 %)
gas conductivity = 0.026 W/(m K)
gas loss, both faces, h = 6621 W/(m2 K)
gas, uniform-loss underestimate, first-order change = -1.13 %
gas, uniform-loss underestimate, heat-equation change = -1.08 %
radiation, black faces, h = 12.25 W/(m2 K)
radiation, first-order change = -0.00208 %
k proportional to 1/T, change = +3.21 %
top-face absorption, Fourier conduction, adds at most = 0.085 K
top-face absorption, change = +0.45 %
phonon path 100 nm: bracket +0.0105 (+0.36 %)
phonon path 300 nm: bracket +0.0845 (+2.88 %)
every check passed
```
